Hydrostatic gap narrowing in GaAs(001) stretched to match aluminium

**Question**

I am setting up a first-principles calculation of an Al/GaAs(001) contact. To get a common supercell I keep aluminium at its own lattice constant and stretch the GaAs by 1.3 percent along both in-plane directions. An exercise that goes with this asks me to show, with a gap deformation potential of -8.3 eV, that the hydrostatic strain alone narrows the GaAs gap by about 0.12 eV.

I added the two in-plane strains and multiplied:

-8.3 eV × (0.013 + 0.013) = -0.216 eV

That is nearly twice the stated value. Where does the difference come from? What does "alone" exclude, and does a shift of this size matter for the Schottky barrier I want to extract?

**Answer**

Your product is the hydrostatic part of the gap change for a crystal whose layer spacing is held fixed while it is stretched sideways. The stated value belongs to a crystal that is free to contract along its normal. That contraction takes back almost half of the volume increase.

**The misfit**

The square surface cell of GaAs(001) has side a_GaAs/√2. With a_GaAs = 0.5653 nm this is 0.3997 nm. The cubic edge of aluminium, a_Al = 0.4050 nm, is close to it. This edge is the diagonal of the primitive square net of Al(001), so the two primitive nets are turned by 45° relative to each other. The strain that GaAs needs is

e = a_Al/(a_GaAs/√2) - 1 = 0.0132

I use your rounded value, e = 0.013, from here on. Tensile strain is positive.

**The strain along the normal**

Take x and y in the plane and z along the normal, and call the normal strain e_n. For strains along the cubic axes, the elastic energy per volume of a cubic crystal is

U = ½C11(e_x² + e_y² + e_z²) + C12(e_x e_y + e_y e_z + e_z e_x)

Shear strains would add positive terms in C44 that are not coupled to these, so they stay zero. Setting e_x = e_y = e and e_z = e_n gives

U = ½C11(2e² + e_n²) + C12(e² + 2e e_n)

The in-plane strain is imposed, but nothing pushes on the layer along z. The normal strain therefore settles where U is least:

dU/de_n = C11 e_n + 2C12 e = 0

e_n = -2(C12/C11)e

The derivative is the normal stress, so this is also the condition that the normal stress vanishes. With the rough values C11 = 119 GPa and C12 = 54 GPa, the ratio is 0.4538, and

e_n = -2 × 0.4538 × 0.013 = -0.0118

**The volume change**

The relative volume is (1 + e)²(1 + e_n). To first order in the strains, its change is the trace of the strain:

Tr = 2e + e_n = 2e(1 - C12/C11)

Tr = 0.026 × 0.5462 = 0.0142

Your calculation used 0.026, which is the case e_n = 0. In the opposite limit, C12 → C11, the contraction would cancel the volume change to first order. GaAs lies roughly midway between the two.

**Why only the trace enters**

The deformation potential a is defined by uniform expansion, a = dEg/d(ln V). Using it for a biaxial strain needs a reason, and symmetry supplies one.

Let Eg here mean the distance from the conduction edge to the mean of the six valence states at the zone centre, counting spin. To first order, its change is some linear function of the strain components:

dEg = Σ A_ij ε_ij

The conduction edge is a single level apart from spin. The valence mean is the trace of the Hamiltonian over the complete valence set, divided by six. Neither singles out a direction, so the coefficients A_ij must be unchanged by every symmetry operation of the unstrained crystal.

A half-turn about z reverses the sign of ε_xz and ε_yz, so A_xz = A_yz = 0. A half-turn about x likewise removes A_xy. A third-turn about a cube diagonal permutes x, y and z, so A_xx = A_yy = A_zz. One constant is left:

dEg = A(ε_xx + ε_yy + ε_zz) = A Tr

Uniform expansion has Tr = d(ln V), which identifies A with a, provided that the spin-orbit splitting of the valence states does not change with volume. For our layer,

dEg = a Tr = 2ae(1 - C12/C11)

dEg = -8.3 eV × 0.0142 = -0.118 eV

This is the required narrowing of about 0.12 eV, or 118 meV. The sign follows from a < 0: the gap shrinks when the volume grows. An error of 1 eV in a would change the result by 0.014 eV.

The same number can be read as a negative pressure. The in-plane stress is

σ = (C11 + C12)e + C12 e_n = 1.61 GPa

The normal stress is zero, so the mean stress is 2σ/3 = 1.075 GPa and the pressure is -1.075 GPa. The bulk modulus is B = (C11 + 2C12)/3 = 75.67 GPa. Since d(ln V) = -dP/B, the gap has the pressure coefficient -a/B = 0.1097 eV/GPa, and

dEg = 0.1097 eV/GPa × (-1.075 GPa) = -0.118 eV

The agreement is an identity of linear elasticity, because the mean stress equals B Tr. It shows that the gap to the valence mean shifts as it would in a crystal under about 1.1 GPa of uniform tension.

**What "alone" leaves out**

The strain can be split into a uniform part and a part that keeps the volume fixed:

diag(e, e, e_n) = (Tr/3) diag(1, 1, 1) + [(e - e_n)/3] diag(1, 1, -2)

The second part does not move the valence mean to first order, but it splits the valence top. The valence states are built from p-like orbitals X, Y and Z. With the shear deformation potential b, the splitting term is

H_s = -3b Σ (L_k² - 2/3) ε_kk

Here L_k is a component of the orbital angular momentum in units of ħ, and the sum runs over x, y, z. L_z² gives 0 on Z and 1 on X and Y, and the other components follow by permutation. On Z, therefore,

H_s = -3b(e/3 + e/3 - 2e_n/3) = -2b(e - e_n)

On X or Y,

H_s = -3b(-2e/3 + e/3 + e_n/3) = b(e - e_n)

With Q = -b(e - e_n), the orbital Z moves by +2Q, and X and Y each move by -Q. The sum is zero.

Spin-orbit coupling puts four states with total angular momentum 3/2 at energy 0 and two states with 1/2 at -D. The heavy-hole states contain X and Y only, so they move by -Q. The light-hole state is two thirds Z and one third X, Y, which gives (2/3)(2Q) - (1/3)Q = Q. The split-off state has these weights interchanged, which gives (1/3)(2Q) - (2/3)Q = 0. The strain also couples the last two. The product of their amplitudes is √2/3 in size, and the orbital energies differ by 3Q, so the coupling is √2 Q up to a phase. For each spin partner, the energies follow from the matrix

[ Q, √2 Q ]
[ √2 Q, -D ]

Its characteristic equation is

(Q - E)(-D - E) - 2Q² = 0

E² - (Q - D)E - QD - 2Q² = 0

The upper root is the light-hole edge:

E_lh = ½[Q - D + √((Q - D)² + 4QD + 8Q²)]

E_lh = ½[Q - D + √(D² + 2DQ + 9Q²)]

Take the rough values b = -2.0 eV and D = 0.34 eV. Then

Q = 2.0 eV × (0.0130 + 0.0118) = 0.0496 eV

E_lh = 0.062 eV, E_hh = -0.050 eV

Both are measured from the valence edge that already includes the hydrostatic shift, with D held at its unstrained value. The light-hole edge is now the valence top, so the lowest gap changes by

-0.118 eV - 0.062 eV = -0.180 eV

Starting from 1.42 eV near room temperature, the hydrostatic part brings the gap to 1.30 eV, and the splitting brings it to 1.24 eV. If you read the band edges from a calculation of the strained bulk crystal that includes spin-orbit coupling, compare the smallest gap with the 0.18 eV shift. Without that coupling the valence top is the orbital Z, at 2Q = 0.099 eV above the valence mean, and the smallest gap falls by about 0.22 eV instead. Compare the gap to the valence mean with the 0.12 eV shift. These targets use deformation potentials to first order in the strain, so expect departures of several meV at 1.3 percent. They also depend on the rough inputs: with b = -1.7 eV the lowest gap falls by 0.17 eV rather than 0.18 eV.

**How good is the linear estimate?**

A simple atomic model gives an idea of the finite-strain correction. In the Keating model, the energy is quadratic in the changes of squared bond lengths and of the scalar products between neighbouring bonds. For stretches along the cubic axes, these changes are linear in

u_k = (1 + e_k)² - 1

The earlier minimization therefore carries over with u in place of e, provided that the two force constants are chosen to reproduce C12/C11:

u_n = -2(C12/C11)u

From e = 0.013 this gives e_n = -0.01195, slightly more contraction than before. The logarithmic volume change is

ln(V/V0) = 2 ln(1 + e) + ln(1 + e_n) = 0.0138

With a held constant, the shift becomes -0.115 eV. Within this model the nonlinear correction is about 3 meV, well below the shear contribution. The model does not include the dependence of a on volume.

**What it means for the contact**

At one interface, the barriers for electrons and holes add up to the semiconductor gap:

φ_n + φ_p = Eg

The sum therefore inherits the whole gap error. The hydrostatic part lowers it by 0.12 eV, and the full strain lowers it by 0.18 eV. How the change is shared between φ_n and φ_p cannot be found from a, which describes only the difference between two band edges. It also depends on how the interface dipole responds to strain.

Thermionic current varies as exp(-φ/kT). As a limiting case, let one barrier take the entire hydrostatic shift, with the prefactor held fixed. At 300 K, kT = 0.02585 eV, and the current through that barrier rises by

exp(0.1179/0.02585) ≈ 96

So the hydrostatic part of a strain chosen for convenience could by itself change a predicted current by up to about two orders of magnitude, if the barrier shift it causes lies between zero and this limit.

**The real contact and the supercell**

The material values above are rough but typical of GaAs near room temperature. The assumption that differs most from an ordinary device is the stretched GaAs. A thick wafer keeps its own lattice constant, and a thin aluminium film must either strain to fit it or relax through defects. For such a contact, the strain-induced gap shift in the bulk of the wafer is absent, so the strain correction to the modelled sum φ_n + φ_p is the full 0.18 eV, or about 0.22 eV if the model omits spin-orbit coupling, provided that the modelled GaAs really carries the strains e = 0.013 and e_n = -0.0118 relative to the real crystal. It is then better to fix the supercell to the GaAs lattice constant and compress the aluminium in the plane by about 1.3 percent, letting its normal spacing relax. The strained metal should still be checked for changes in its own work function and states.

If you do keep the aluminium lattice constant, temperature also enters. With rough expansion coefficients of 23 × 10⁻⁶ per K for aluminium and 6 × 10⁻⁶ per K for GaAs, heating by 100 K adds

(23 - 6) × 10⁻⁶ × 100 = 0.0017

to the misfit. With the elastic ratio held fixed, the hydrostatic gap change grows by 0.015 eV. The gap of free GaAs also falls by about 0.045 eV over the same interval, taking a rough slope of -0.45 meV/K.

Confinement in a thin slab can bring an error of the opposite sign. For an electron of mass m = 0.067 m_e between hard walls a distance L = 5 nm apart, the lowest state lies above the band edge by

ħ²π²/(2mL²) = 0.224 eV

This assumes a parabolic band. A metal contact is not a hard wall: it broadens the level, and its states reach into the gap. The number is therefore an indication of scale rather than a prediction for your slab. It is large enough to hide the strain shift. Take the strained gap from a separate bulk calculation with the same in-plane lattice constant and a relaxed normal, and use the contact supercell for the potential alignment. The density functional adds its own error in the gap, and it also changes the strain itself, because its equilibrium lattice constants differ from the measured ones. With rough typical values, 0.561 nm for GaAs and 0.3985 nm for aluminium in LDA, and 0.575 nm and 0.404 nm in PBE, the misfit becomes about +0.5 percent in LDA and about -0.6 percent in PBE. If instead the measured aluminium cell is imposed and the normal is relaxed, the normal spacing follows the functional's lattice constant. With the a and C12/C11 used above, the hydrostatic shift relative to GaAs at its measured lattice constant is then near zero in LDA and about -0.39 eV in PBE. Measure e from the functional's own equilibrium lattice constant, and take the shift against its own unstrained gap, before comparing with the formulas above.
